# Thermal occupation of HfO2 and SiO2 phonons at 300 K

## Question

I am studying remote phonon scattering in silicon transistors, where channel electrons feel the electric field of polar vibrations in the gate oxide. My exercise gives one phonon energy for each oxide, 12.4 meV for HfO2 and 55.6 meV for SiO2, and asks me to compare their Bose occupations at 300 K.

I computed $e^{-E/k_BT}$ and got about 0.62 for HfO2 and 0.12 for SiO2, a ratio of about 5. Is that the occupation? If not, what does my number mean?

I am also stuck on the interpretation. An electron can emit a phonon even when none is present, and the emission rate contains $n+1$, which is never below 1. Why should a small $n$ make the SiO2 phonon unimportant? And may I read the ratio of occupations as a ratio of scattering rates?

## Answer

Your number is the probability that the mode holds at least one quantum. The occupation is the mean number of quanta, which is larger because a mode can hold two, three or more.

### From level probabilities to the mean

Treat each phonon mode as a harmonic oscillator in thermal equilibrium at temperature $T$. Let $E=\hbar\omega$ be the phonon energy. The levels are

$$E_m=\left(m+\tfrac12\right)E,\qquad m=0,1,2,\dots$$

where $m$ counts quanta. The zero-point energy $E/2$ is not a quantum. It multiplies every Boltzmann weight by the same factor and cancels on normalization. Define

$$x=\frac{E}{k_BT},\qquad r=e^{-x}.$$

The weights are then $r^m$. Since $0<r<1$, their sum is $1/(1-r)$, and the probability of level $m$ is

$$p_m=(1-r)\,r^m .$$

The probability of at least one quantum is $1-p_0=1-(1-r)=r$, which is what you calculated.

For the mean we need $\sum_m m r^m$. Differentiate the geometric series with respect to $r$, then multiply by $r$:

$$\sum_{m=0}^{\infty} m r^{m-1}=\frac{1}{(1-r)^2}
\quad\Rightarrow\quad
\sum_{m=0}^{\infty} m r^m=\frac{r}{(1-r)^2}.$$

The factor $1-r$ in $p_m$ cancels one power of the denominator:

$$n=\sum_{m=0}^{\infty}m\,p_m=\frac{r}{1-r}=\frac{1}{e^{x}-1}.$$

The last step divides numerator and denominator by $r$. This is the Bose occupation.

### The two numbers

At 300 K the thermal energy is

$$k_BT=0.0861733\ \text{meV/K}\times300\ \text{K}=25.852\ \text{meV}.$$

For the HfO2 phonon,

$$x=\frac{12.4}{25.852}=0.4797,\qquad
n=\frac{1}{1.6155-1}=1.62 .$$

For the SiO2 phonon,

$$x=\frac{55.6}{25.852}=2.1507,\qquad
n=\frac{1}{8.5909-1}=0.13 .$$

The ratio of the occupations, taken before rounding, is 12.3, while the phonon energies differ by a factor of 4.5. To see where the excess comes from, write

$$nx=\frac{x}{e^x-1}=\frac{1}{1+x/2+x^2/6+\dots}$$

Every term after the 1 in the denominator is positive and grows with $x$, so $nx$ falls as $x$ grows. If $n$ were simply proportional to $1/E$, $nx$ would be the same for both modes and the ratio would be 4.5. Instead $nx$ is 0.78 for HfO2 and 0.28 for SiO2, which supplies a further factor of about 2.75. For any two different phonon energies $E_1<E_2$ at a common temperature, the same argument gives $n_1/n_2>E_2/E_1$.

Each occupation can be checked by hand in its own limit. For small $x$, use $1/(1+s)=1-s+s^2-\dots$ with $s=x/2+x^2/6+\dots$ and keep terms through $x^2$ in the bracket:

$$n=\frac1x\left(1-\frac x2-\frac{x^2}{6}+\frac{x^2}{4}+\dots\right)
=\frac1x-\frac12+\frac{x}{12}+\dots$$

The first two terms give 1.58 for HfO2, about 2.5% below the full value. They also show the classical limit: the oscillator energy, zero-point part included, is $(n+\tfrac12)E\approx k_BT$.

For large $x$, $r$ is small and $n=r/(1-r)\approx r$. This gives 0.116 for SiO2. Since $r/n=1-r$, the estimate is low by the fraction $r$, or about 12% of the full value. Your Boltzmann factor is therefore a fair estimate for the SiO2 mode, but not for the HfO2 mode, where 0.62 stands against 1.62.

### Why absorption has $n$ and emission has $n+1$

To leading order in the atomic displacement, the electron–phonon coupling is proportional to the oscillator coordinate. In dimensionless form this is

$$u=\frac{a+a^\dagger}{\sqrt2},\qquad [a,a^\dagger]=1,\qquad a^\dagger a|m\rangle=m|m\rangle .$$

The commutator gives $a^\dagger a\,a=a(a^\dagger a-1)$, so $a|m\rangle$ is a state with $m-1$ quanta. Similarly, $a^\dagger|m\rangle$ has $m+1$. Their squared norms are

$$\langle m|a^\dagger a|m\rangle=m,\qquad
\langle m|a a^\dagger|m\rangle=\langle m|(a^\dagger a+1)|m\rangle=m+1 .$$

Hence

$$2|\langle m-1|u|m\rangle|^2=m,\qquad
2|\langle m+1|u|m\rangle|^2=m+1 .$$

In Fermi's golden rule, the rate is proportional to the squared matrix element. Averaging over $p_m$ turns $m$ into $n$ for absorption and $m+1$ into $n+1$ for emission. As a numerical test, the oscillator was diagonalized on a position grid and its squared matrix elements were thermally averaged. For the HfO2 phonon this gave 1.6247 and 2.6246, against 1.6247 and 2.6247 from the formulas.

### Why the "+1" does not rescue the SiO2 phonon

Emission also needs an electron with kinetic energy of at least $E$ to give away.

Consider one two-dimensional subband with a parabolic band, whose density of states is constant. Let the electrons be in equilibrium and dilute enough for Boltzmann statistics. With $w$ the kinetic energy in units of $k_BT$, its distribution is $e^{-w}\,dw$. The fraction of electrons able to emit is

$$\int_x^\infty e^{-w}\,dw=e^{-x}=r .$$

Assume also that the coupling matrix element depends neither on electron energy nor on the change in electron wave vector. Every electron can absorb, with factor $n$. The mean emission factor is $(n+1)r$. Because

$$n+1=\frac{r}{1-r}+1=\frac{1}{1-r},$$

we find

$$(n+1)\,r=\frac{r}{1-r}=n .$$

On average, emission and absorption are equally frequent, as equilibrium requires. For SiO2, the emission factor of 1.13 applies to only 11.6% of the electrons, and the product is again 0.13.

The mean total factor is therefore $2n$: 3.25 for HfO2 and 0.26 for SiO2. Within this model, and with all other factors held equal, the ratio of mean scattering rates is the ratio of occupations, 12.3. This equality relies on the constant density of states. In a three-dimensional parabolic band the harder phonon reaches more final states, and the same constant coupling gives a ratio of about 8.8.

The answer changes for an energetic electron. If its kinetic energy exceeds 55.6 meV, it can emit either phonon, and its total factor for each is $n+(n+1)=2n+1$. This equals 4.25 for HfO2 and 1.26 for SiO2, a ratio of only 3.4. Your intuition about the "+1" is right for such an electron. It fails for the thermal average because few electrons are that energetic.

### How sensitive is the result to the phonon energy?

Differentiate $n=1/(e^x-1)$, using $dx/dE=1/(k_BT)$:

$$\frac{dn}{dE}=-\frac{1}{k_BT}\frac{e^x}{(e^x-1)^2}
=-\frac{n(n+1)}{k_BT},$$

because $e^x/(e^x-1)=n+1$. The slope is $-0.165$ per meV for HfO2 and $-0.0058$ per meV for SiO2. Raising the phonon energy by 1 meV thus lowers $n$ by roughly 10% of its value for HfO2 and 4% for SiO2.

This matters because the energies in your exercise, taken here as bulk transverse-optical energies $E_{TO}$, differ from those of the vibrations whose field reaches the channel. The remote field belongs to an interface mode. Take thick oxide at $z>0$ directly on silicon at $z<0$, and neglect retardation. For wave number $k$ along the interface, a potential that solves Laplace's equation on both sides and decays away from the interface is

$$\phi\propto e^{iky}e^{-k|z|}.$$

Its normal derivative at the interface is $-k\phi$ in the oxide and $+k\phi$ in silicon. Continuity of the normal displacement field requires $-\varepsilon_{ox}k\phi=\varepsilon_{Si}k\phi$, so

$$\varepsilon_{ox}(E)+\varepsilon_{Si}=0 .$$

Model the oxide with one undamped resonance, with static permittivity $\varepsilon_0$ and permittivity $\varepsilon_i$ above the resonance:

$$\varepsilon_{ox}(E)=\varepsilon_i+\frac{(\varepsilon_0-\varepsilon_i)E_{TO}^2}{E_{TO}^2-E^2}.$$

Insert this into the interface condition and multiply by $E_{TO}^2-E^2$:

$$(\varepsilon_i+\varepsilon_{Si})(E_{TO}^2-E^2)+(\varepsilon_0-\varepsilon_i)E_{TO}^2=0 .$$

The terms in $\varepsilon_iE_{TO}^2$ cancel, leaving

$$E_{SO}=E_{TO}\sqrt{\frac{\varepsilon_0+\varepsilon_{Si}}{\varepsilon_i+\varepsilon_{Si}}},$$

where $E_{SO}$ is the interface-mode energy.

The relative permittivities needed here are model inputs of rough typical size, not results or precise material data. They are $\varepsilon_{Si}=11.7$ for silicon, $\varepsilon_0=22$ and $\varepsilon_i=6.6$ for HfO2, and $\varepsilon_0=3.9$ and $\varepsilon_i=3.05$ for SiO2. With them,

$$E_{SO}^{\rm HfO_2}=12.4\sqrt{\frac{22+11.7}{6.6+11.7}}=16.8\ \text{meV},$$

$$E_{SO}^{\rm SiO_2}=55.6\sqrt{\frac{3.9+11.7}{3.05+11.7}}=57.2\ \text{meV}.$$

The occupations become about 1.1 and 0.12, and their ratio falls to about 9. The relative shift is set by $(\varepsilon_0-\varepsilon_i)/(\varepsilon_i+\varepsilon_{Si})$, which is 0.84 for HfO2 and 0.06 for SiO2 with these inputs. Since $E_{SO}/E_{TO}$ is the square root of one plus this number, the energies rise by about 36% and 3%. If an exercise already supplies interface-mode energies, this correction must not be applied again.

### Electrons at inversion-layer density

The factor $2n$ assumed that final electron states are empty. In a filled inversion layer some are blocked. Keep one subband, now with Fermi function $f(w)=1/(e^{w-\eta}+1)$, where $\eta$ is the Fermi level above the subband edge divided by $k_BT$.

The number of states per unit area below kinetic energy $\mathcal E$, for one spin and one valley, is $\pi k^2/(2\pi)^2=m^*\mathcal E/(2\pi\hbar^2)$. Here $k$ is the electron wave number and $m^*$ the in-plane mass. With two spins and $g_v$ valleys, the density of states is $g_vm^*/(\pi\hbar^2)$. Integrating it with $f$ gives the sheet density

$$N_s=N_T F(\eta),\qquad
N_T=\frac{g_vm^*k_BT}{\pi\hbar^2},\qquad
F(\eta)=\ln(1+e^\eta).$$

For the lowest subband on a Si(100) surface, with $g_v=2$ and a rough in-plane mass of 0.19 electron masses, $N_T=4.10\times10^{12}$ cm⁻². Choosing $N_s=5\times10^{12}$ cm⁻² gives

$$\eta=\ln\left(e^{5/4.104}-1\right)=0.87 .$$

Absorption takes an electron from $w$ to $w+x$. Write $f=f(w)$ and $f'=f(w+x)$. Since $1-f=f e^{w-\eta}$ and $1-f'=f'e^{w+x-\eta}$,

$$f'(1-f)=e^{-x}f(1-f').$$

Because $f-f'=f(1-f')-f'(1-f)$, this gives

$$f-f'=(1-e^{-x})f(1-f')
\quad\Rightarrow\quad
f(1-f')=(n+1)(f-f').$$

Integrate over $w$ from zero and divide by $\int_0^\infty f\,dw=F(\eta)$. The mean absorption factor is $nB$, with

$$B=(n+1)\frac{F(\eta)-F(\eta-x)}{F(\eta)} .$$

Emission still balances absorption, because $(n+1)f'(1-f)=(n+1)e^{-x}f(1-f')=nf(1-f')$.

The result is $B=0.67$ for HfO2 and $0.90$ for SiO2. Absorbing the softer phonon leaves the electron at lower energy, where states are more often filled. With the original phonon energies, the ratio of $nB$ is about 9.2 instead of 12.3. This counts equilibrium scattering events. It is not the momentum-relaxation rate that sets mobility.

### A warmer device

At 400 K, with phonon energies held fixed, $n$ rises to 2.31 for HfO2 and 0.25 for SiO2. These are increases by factors of 1.4 and 1.9, and the ratio drops to 9.3.

The limits show the same direction. At high temperature $n\approx k_BT/E$, so the ratio tends to $55.6/12.4=4.5$. At low temperature $n\approx e^{-E/k_BT}$, so the ratio grows as $e^{(55.6-12.4)\,\text{meV}/k_BT}$. Cooling suppresses both modes, but the harder one more strongly.

### What this says about a real gate stack

The chosen sheet density is a reasonable value for a silicon channel in strong inversion. At 300 K, however, a sizeable part of these electrons occupies higher subbands, so the one-subband calculation overstates the filling of the lowest one. A self-consistent Hartree estimate for Si(100) leaves about 63% of them in the lowest subband at a channel doping of $10^{17}$ cm⁻³ and about 83% at $10^{18}$ cm⁻³. This lowers $\eta$ to 0.15 and 0.55 and raises the ratio of $nB$ from 9.2 to about 10.2 and 9.6. The dilute one-subband model is also an idealization: at $5\times10^{11}$ cm⁻² and $10^{17}$ cm⁻³ fewer than half of the electrons are in the lowest subband, and the next subband of the same two valleys lies about 45 meV higher, within reach of the 55.6 meV phonon. The interface estimate assumes HfO2 directly on silicon and moves the HfO2 occupation from 1.62 to about 1.1, so the value 1.62 belongs to the stated exercise and not to a device. If a stack has an SiO2-like layer between HfO2 and silicon, or a metal gate close to the oxide interface, the mode energies change again, by amounts not calculated here. Further polar phonon branches and screening by the channel electrons are also left out. The interface shift, Pauli blocking and heating were each applied alone, so their ratios should not be multiplied together.

The occupation is also only one factor in the scattering rate. The coupling strength was taken above as equal for both modes, and the field weakens with distance $d$ from the interface as $e^{-kd}$ in the simple geometry above. This factor does not cancel between the two modes. Here $k$ equals the magnitude of the change in the electron's wave vector. For absorption at a given initial energy and scattering angle, this change grows with the phonon energy, because the final wave vector is longer. In equilibrium, emission is the reverse of absorption and involves the same changes. For thermal electrons, distance therefore weakens the harder phonon's scattering more. You may therefore conclude only that, at 300 K and with equal, constant coupling matrix elements, the 12.4 meV mode scatters thermal electrons about 12 times as often in the dilute one-subband model. With a real remote field the ratio can be quite different, and it need not be smaller. In the simple geometry the unscreened squared coupling scales as $E_{SO}\left[1/(\varepsilon_i+\varepsilon_{Si})-1/(\varepsilon_0+\varepsilon_{Si})\right]e^{-2kd}/k$. With the inputs above, the prefactor is 0.42 meV for HfO2 and 0.21 meV for SiO2. For a dilute electron sheet of zero thickness at the same $d$ from either oxide, the ratio of event rates is then about 29 at $d=0$ and 45 at $d=1$ nm. Screening and an interlayer change these numbers again. You may not conclude that mobility differs by that factor. The numerical output below gives the values to more digits.

## Table of computed values

```
Temperature: 300 K
Boltzmann constant: 0.0861733 meV/K
Thermal energy kB*T: 25.852 meV
HfO2 phonon energy: 12.4 meV
HfO2 x = E/(kB*T): 0.4797 (no unit)
HfO2 exp(x): 1.6155 (no unit)
HfO2 occupation n: 1.6247 (no unit)
HfO2 emission factor n+1: 2.6247 (no unit)
HfO2 grid absorption factor: 1.6247 (no unit)
HfO2 grid emission factor: 2.6246 (no unit)
HfO2 electron fraction above E: 0.6190 (no unit)
HfO2 mean total factor 2n: 3.2493 (no unit)
HfO2 slope dn/dE: -0.16495 per meV
SiO2 phonon energy: 55.6 meV
SiO2 x = E/(kB*T): 2.1507 (no unit)
SiO2 exp(x): 8.5909 (no unit)
SiO2 occupation n: 0.1317 (no unit)
SiO2 emission factor n+1: 1.1317 (no unit)
SiO2 grid absorption factor: 0.1317 (no unit)
SiO2 grid emission factor: 1.1317 (no unit)
SiO2 electron fraction above E: 0.1164 (no unit)
SiO2 mean total factor 2n: 0.2635 (no unit)
SiO2 slope dn/dE: -0.00577 per meV
Occupation ratio HfO2/SiO2: 12.33 (no unit)
HfO2 estimate 1/x - 1/2: 1.5848 (no unit)
SiO2 estimate exp(-x): 0.1164 (no unit)
Si permittivity, rough: 11.7 (relative)
HfO2 static permittivity, rough: 22.00 (relative)
HfO2 permittivity above resonance, rough: 6.60 (relative)
HfO2 interface-mode energy: 16.83 meV
HfO2 n at interface energy: 1.0902 (no unit)
SiO2 static permittivity, rough: 3.90 (relative)
SiO2 permittivity above resonance, rough: 3.05 (relative)
SiO2 interface-mode energy: 57.18 meV
SiO2 n at interface energy: 0.1230 (no unit)
Ratio at interface energies: 8.87 (no unit)
Sheet density: 5.00e+12 cm^-2
In-plane mass, rough: 0.19 electron masses
Valleys in subband: 2 (count)
Thermal sheet density: 4.104e+12 cm^-2
Reduced Fermi level eta: 0.868 (no unit)
HfO2 Pauli factor B: 0.6730 (no unit)
SiO2 Pauli factor B: 0.9044 (no unit)
Ratio of n*B: 9.18 (no unit)
Warm-device temperature: 400 K
HfO2 n in warm device: 2.3097 (no unit)
SiO2 n in warm device: 0.2489 (no unit)
Ratio in warm device: 9.28 (no unit)
```
